# Harmonic-mean current and h/e flux period in a filling-1/3 Mach-Zehnder interferometer, part 2

A Mach-Zehnder interferometer at filling $\nu=1/3$ has two co-propagating edges joined by weak tunnelling at two contacts, with the drain of edge 2 inside the loop. Edge 1 is biased at $V>0$, and quasiparticles of charge $e^*=e/3$ ($e>0$) tunnel to edge 2. The state $n=0,1,2$ counts those absorbed by the drain, modulo three. It has probability $P_n$ and passes to $n+1$ at the rate $p_n$.

The loop encloses flux $\Phi$, with $\Phi_0=h/e$ and $\omega=e^*V/\hbar$. Arm $j$ has transit time $t_j$; $d=(t_1-t_2)/2$ and $x=\omega d$. Contact $j$ alone has amplitude $\gamma_j$ and rate $r_j$; $\delta$ is a flux-independent phase. Assumption 3 is zero temperature and $\omega\tau_c\ll1$, with $\tau_c$ the short-time cutoff. Assumption 4 is that events are far apart compared with $1/\omega$ and the transit times. To lowest order,

$$p_n=a+b\cos\!\left(\theta+\frac{2\pi n}{3}\right),\qquad \theta=\frac{2\pi\Phi}{3\Phi_0}+\delta, \tag{1}$$

$$a=r_1+r_2,\qquad b=2\sqrt{r_1r_2}\,C, \tag{2}$$

$$r_j=\frac{|\gamma_j|^2}{\hbar^2}\,\frac{2\pi\tau_c^{2\nu}\omega^{2\nu-1}e^{-\omega\tau_c}}{\Gamma(2\nu)}. \tag{11}$$

The coherence factor $C$ is an average of $\cos(xu)$ over $-1<u<1$ with positive weight, so $|C|\le1$. With $|x|$ in the Bessel form if $x<0$,

$$C=\Gamma(\nu+\tfrac12)\sum_{m\ge0}\frac{(-1)^m(x/2)^{2m}}{m!\,\Gamma(m+\nu+\frac12)}
=\Gamma(\nu+\tfrac12)\left(\frac2x\right)^{\nu-\frac12}\!J_{\nu-\frac12}(x). \tag{12}$$

The field $\phi$ of an edge with speed $v$ has, at position $x$, the correlator

$$\langle e^{-i\phi(x,t)}e^{i\phi(0,0)}\rangle
=\left[\frac{\tau_c}{\tau_c+i(t-x/v)}\right]^\nu. \tag{7}$$

Lemma 3 derived it from $\sum_m z^m/m=-\ln(1-z)$, with the cutoff $e^{-\epsilon\tau_c}$ for modes of frequency $\epsilon$. The two-edge integral in the rates is

$$\mathcal J(\omega,d)=\int_{-\infty}^{\infty}\!ds\,
\frac{\tau_c^{2\nu}e^{i\omega s}}{[\tau_c+i(s+d)]^\nu[\tau_c+i(s-d)]^\nu}.$$

Klein matrices acting on the three states make the tunnelling terms at the two contacts commute.

In the stationary cycle $p_nP_n$ has the same value $J$ for every $n$, and the current $I$ between the edges follows:

$$J=\frac1{p_0^{-1}+p_1^{-1}+p_2^{-1}},\qquad
P_n=\frac{p_n^{-1}}{p_0^{-1}+p_1^{-1}+p_2^{-1}}, \tag{13}$$

$$I=\frac e3\,3J=eJ. \tag{14}$$

This is the first form in the theorem's formula for positive rates,

$$I=e^*\,\frac{3}{p_0^{-1}+p_1^{-1}+p_2^{-1}}
=\frac e3\,\frac{a(4a^2-3b^2)+b^3\cos3\theta}{4a^2-b^2}. \tag{3}$$

The second form remains to be proved, as do the smallest flux periods for $b\ne0$: $h/e$ for $I$ and $3h/e$ for each $p_n$.

### Proof of the closed formula

Write $c_n=\cos(\theta+2\pi n/3)$. Three unit vectors at angles $2\pi/3$ apart add to zero, so $\sum_nc_n=0$. From $c_n^2=\frac12+\frac12\cos(2\theta+4\pi n/3)$ and the same cancellation, $\sum_nc_n^2=\frac32$. Therefore

$$c_0c_1+c_1c_2+c_2c_0=\tfrac12\Big[\Big(\sum_nc_n\Big)^2-\sum_nc_n^2\Big]=-\tfrac34 .$$

For the triple product, first multiply two cosines:

$$c_1c_2=\tfrac12\left[\cos(2\theta+2\pi)+\cos\tfrac{2\pi}{3}\right]=\tfrac12\cos2\theta-\tfrac14 .$$

Since $\cos\theta\cos2\theta=\frac12(\cos3\theta+\cos\theta)$,

$$c_0c_1c_2=\tfrac14(\cos3\theta+\cos\theta)-\tfrac14\cos\theta=\tfrac14\cos3\theta .$$

Inserting $p_n=a+bc_n$ gives

$$p_0p_1p_2=a^3-\tfrac34ab^2+\tfrac14b^3\cos3\theta,$$

$$p_0p_1+p_1p_2+p_2p_0=3a^2-\tfrac34b^2 .$$

The terms linear in $b$ vanish because $\sum_nc_n=0$. By (13) and (14), $I$ is $e$ times the first expression divided by the second. Multiplying numerator and denominator by four yields (3).

The flux enters (3) through

$$3\theta=\frac{2\pi\Phi}{\Phi_0}+3\delta .$$

If $b\ne0$, the coefficient $b^3$ is nonzero and the smallest period is $\Phi_0=h/e$. A single rate contains $\theta$ and has the smallest period $3\Phi_0$. This completes the proof of the theorem. $\square$

### Remark 1: why the period is not $3h/e$

Adding one flux quantum changes $\theta$ by $2\pi/3$. This turns $p_0$ into $p_1$, $p_1$ into $p_2$, and $p_2$ into $p_0$. The cycle still contains the same three waiting times, so its duration is unchanged.

A localized quasiparticle added inside the loop also shifts $\theta$ by a multiple of $2\pi/3$, because it contributes the same encircling phase as an absorbed one. If nothing else in the device changes, the stationary current stays the same. An electrostatic change of the loop area or of the tunnelling amplitudes would not be covered by this argument.

### Remark 2: what the signal depends on

If all three states had probability $1/3$, the current would be

$$\frac e3\,\frac{p_0+p_1+p_2}{3}=\frac{ea}{3},$$

with no flux dependence. The signal arises because the device spends more time in the states with small rates, and the degree of this imbalance varies with flux. The harmonic mean of positive numbers cannot exceed their arithmetic mean, so interference lowers the current below $ea/3$ at every flux where the rates differ.

The current has one harmonic besides its mean. Its visibility is

$$\mathcal V=\frac{I_{\max}-I_{\min}}{I_{\max}+I_{\min}}
=\frac{|b|^3}{a(4a^2-3b^2)}. \tag{15}$$

With $y=|b|/a$ this is $\mathcal V=y^3/(4-3y^2)$. Its derivative is $(12y^2-3y^4)/(4-3y^2)^2$, positive for $0<y\le1$, so the visibility rises steadily with $y$. For weak interference $\mathcal V\simeq y^3/4$. The third power reflects the cycle: the flux phase of a whole electron appears in the product of three quasiparticle interference terms.

If $C$ is negative, $b$ is negative and the pattern is shifted by half a period. If $C=0$, the oscillation vanishes at this order.

### Remark 3: the limit of equal contacts

By (2) and $|C|\le1$, $|b|\le2\sqrt{r_1r_2}\le a$. Equality requires equal local rates and $|C|=1$. Since $C$ is an average of $\cos(xu)$ over a continuous range of $u$, the second condition holds only at $x=0$, where $C=1$ and hence $b=a$. Formula (3) then becomes

$$I=\frac{ea}{9}\left(1+\cos3\theta\right).$$

At the zeros of this expression one of the rates vanishes. The device stops in that state, and the current there is the limit zero.

This limit lies outside the lowest-order theory. When the leading rate out of one state is very small, higher-order processes may matter. If the transit times are not long compared with $1/\omega$, dimensional grounds suggest a second-order rate of $a^2/\omega$ times a factor that depends on the transit times and is not calculated here. As a cautious criterion for using formula (3) near a current minimum, we take

$$\frac{a^2}{\omega\,p_{\min}}\ll1, \tag{16}$$

where $p_{\min}$ is the smallest of the three rates. Making the contacts equal raises the visibility at fixed $a$ and $C$, but by this criterion the lowest-order result should be used only while (16) holds.

Lowering the voltage also leads out of the regime. For fixed amplitudes and $\omega\tau_c\ll1$, (11) gives $r_j\propto V^{-1/3}$, hence $r_j/\omega\propto V^{-4/3}$. At zero temperature the tunnelling therefore becomes strong at low bias, and the lowest-order rates cannot be continued to $V=0$. At a nonzero temperature the forward rate $r_j$ stops growing when $e^*V$ falls to about $k_BT$ and tends to a finite value at $V=0$. The ratio $r_j/\omega$ then still grows as $1/V$, but the net rate, forward minus backward, divided by $\omega$ levels off.

### Lemma 6: a small temperature

At temperature $T$ let $\beta=\hbar/(k_BT)$, which is a time. For $\tau_c\ll\beta$, thermal bosons multiply the correlator (7), at $x=0$, by

$$\prod_{m\ge1}\left(1+\frac{t^2}{m^2\beta^2}\right)^{-\nu}
=\left[\frac{\pi t/\beta}{\sinh(\pi t/\beta)}\right]^\nu .$$

To see this, write the Bose occupation of a mode of frequency $\epsilon$ as $\sum_{m\ge1}e^{-m\beta\epsilon}$. Each $m$ adds to the exponent a sum over modes with the factor $e^{-i\epsilon t}+e^{i\epsilon t}-2$. The logarithmic series used for (7) turns it into $-\nu\ln[(m\beta+it)(m\beta-it)/(m\beta)^2]$.

For $\tau_c\ll\beta$, the correlator divided by $\tau_c^\nu$ is thus $[(\pi/\beta)/\sin(\pi(0^++it)/\beta)]^\nu$. Let $g(\epsilon)$ be its Fourier transform. Shifting the integration line by $t=u-i\beta/2$ meets no singularity and changes the sine into $\cosh(\pi u/\beta)$. With $z=e^{2\pi u/\beta}$ the remaining integral is a beta function:

$$g(\epsilon)=\left(\frac{2\pi}\beta\right)^{\nu-1}
\frac{e^{\beta\epsilon/2}}{\Gamma(\nu)}
\left|\Gamma\!\left(\frac\nu2+\frac{i\beta\epsilon}{2\pi}\right)\right|^2. \tag{17}$$

The squared modulus is even in $\epsilon$, so $g(-\epsilon)=e^{-\beta\epsilon}g(\epsilon)$. The two-edge integral becomes

$$\mathcal J_T(\omega,d)=\frac{\tau_c^{2\nu}}{2\pi}\int_{-\infty}^{\infty}d\epsilon\,g(\epsilon)g(\omega-\epsilon)\cos[(2\epsilon-\omega)d],$$

up to the cutoff factor, which is close to one. Reversing the signs of $\omega$ and $\epsilon$ multiplies the integrand by $e^{-\beta\omega}$. The event that returns $n+1$ to $n$ has the same interference phase as the forward event, so its rate is $qp_n$ with

$$q=e^{-\beta\omega}=e^{-e^*V/(k_BT)} .$$

The net flow through each link is now $J=p_nP_n-qp_nP_{n+1}$. Dividing by $p_n$ and summing over $n$ gives $J\sum_np_n^{-1}=1-q$, hence

$$I=e\,\frac{1-q}{p_0^{-1}+p_1^{-1}+p_2^{-1}}, \tag{18}$$

where the $p_n$ are the thermal forward rates. The harmonic mean and the period $h/e$ survive in this model. $\square$

### Worked example

Take rough values for a GaAs device: a field of 13 T, a bias of 60 µV, arms of 3 and 4 µm, an edge speed of $10^5$ m/s and a loop area of 3 µm². The local rates are chosen as $r_1=1.00\times10^8$ and $r_2=0.25\times10^8\ \mathrm{s^{-1}}$. The origin of flux is placed so that $\delta=0$.

Each quasiparticle gains 20 µeV, which corresponds to $\omega=3.04\times10^{10}\ \mathrm{s^{-1}}$. The transit times differ by 10 ps, so

$$|x|=\tfrac12(3.04\times10^{10})(10\times10^{-12})=0.152 .$$

Equation (12) gives $C=0.993$. Then $a=1.25\times10^8\ \mathrm{s^{-1}}$. Since $2\sqrt{r_1r_2}=1.00\times10^8\ \mathrm{s^{-1}}$, we have $b=0.993\times10^8\ \mathrm{s^{-1}}$.

At $\Phi=0$ the cosines are $1,-\frac12,-\frac12$. The rates are $2.243$, $0.753$ and $0.753$ in units of $10^8\ \mathrm{s^{-1}}$, and their harmonic mean is

$$\frac{3}{1/2.243+2/0.753}\times10^8\ \mathrm{s^{-1}}=0.968\times10^8\ \mathrm{s^{-1}} .$$

An arithmetic mean of the rates would correspond to 6.68 pA. The actual model current is smaller by the ratio of the two means:

$$I(0)=6.68\ \mathrm{pA}\times\frac{0.968}{1.25}=5.17\ \mathrm{pA}.$$

At $\Phi=\Phi_0/2$, $\theta=\pi/3$ and the cosines are $\frac12,-1,\frac12$. The rates are $1.747$, $0.257$ and $1.747$ in the same unit. The harmonic mean is $0.596\times10^8\ \mathrm{s^{-1}}$, and

$$I(\Phi_0/2)=6.68\ \mathrm{pA}\times\frac{0.596}{1.25}=3.18\ \mathrm{pA}.$$

The device now spends 77% of its time in the slow state $n=1$. At $\Phi=0$ the two slower states take 43% each. The visibility is

$$\mathcal V=\frac{5.17-3.18}{5.17+3.18}=0.24 .$$

For a fixed loop area of 3 µm², one flux quantum corresponds to a field change of 1.38 mT. Arms with a total length of 7 µm can enclose at most 3.9 µm², so the period cannot be below 1.06 mT here. The numerical output lists the area and field period of a larger loop, 10 µm², which would need longer arms; none of its other values depends on the area.

The chain from edge correlators to current was also evaluated numerically in dimensionless units, with amplitudes $1$ and $0.7$, $\omega=1.3$, $\tau_c=0.3$ and $\delta=0.4$. The time integrals, the Klein matrices and the stationary solution of the population equations were used for $d=0.5$ and $d=1.5$, at 96 flux values over three flux quanta. The largest relative difference from (3) was $6\times10^{-11}$. These parameters have $\omega\tau_c=0.39$ and $a/\omega\approx1.5$, outside assumptions 3 and 4, and $\delta$ was set as an input, so the comparison checks the lowest-order formulas and not their range of validity. Further values for the example are in the numerical output.

### Validity for the example and for real devices

At 20 mK, $k_BT/(e^*V)=0.086$ and $q=9\times10^{-6}$. With the tunnelling amplitudes held fixed, the thermal currents at the two fluxes are 5.19 and 3.19 pA when (17) is used. The last digit depends on the cutoff: keeping the mode cutoff of Lemma 3 in the thermal factor, with $\tau_c=\hbar/(k_B\cdot3\ \mathrm K)$, raises the currents by about 0.002 and 0.001 pA, to 5.19 and 3.20 pA. Each is 0.4 to 0.5% above its zero-temperature value, and the visibility remains 0.24. Zero temperature is a good approximation for these numbers.

The largest rate times the longest transit time is 0.009, so events seldom overlap in transit. The largest rate divided by $\omega$ is 0.007. The estimate (16), taken at the current minimum, gives 0.02. This is a dimensional estimate of the higher-order correction relative to the slowest rate, not a calculated error. The current at $\Phi=0$ is 0.7% of the full edge current of 775 pA, consistent with weak tunnelling.

The field corresponds to an electron density of $1.05\times10^{11}\ \mathrm{cm^{-2}}$ at filling $1/3$. This density, the micrometre arms and the temperature of tens of millikelvin are of the usual order for GaAs devices in this regime. A bulk gap of 3 K is a rough input that depends on the sample; with it, $e^*V$ is 8% of the gap. The edge speed is also uncertain and matters much more. If it is ten times smaller, with the local rates and arm lengths held fixed, $C$ falls to 0.41 and the zero-temperature visibility from 0.24 to 0.0096. The factor $|b|^3$ in (15) falls to 7% of its former value, and the growth of the denominator reduces the visibility further. The largest rate times the longest transit time rises to 0.07. In this model, nearly equal transit times are therefore important for a visible signal at the stated bias.

Real edges can depart from the assumptions in ways not sized here. A smooth boundary can reconstruct and acquire additional modes, which can change the correlators and the exponent in (11). Charging of the loop can make its area depend on field and on $n$; the three rates then need not be permuted by one flux quantum. Tunnelling of charge $2e/3$ would add steps that skip a state, and electron tunnelling would add current without changing $n$. If such processes are not weak compared with $p_n$, the cycle must be solved again with their rates included, and (3) no longer applies.

## Numbers as computed

```
INPUTS (rough typical values; local rates chosen)
magnetic field = 13.0 T
electron density = 1.048e+11 cm^-2
bias = 60.0 uV
arm lengths = 3.0 and 4.0 um
edge velocity = 1.0e+05 m/s
loop area = 10.0 um^2
local rates r1, r2 = 1.000e+08, 2.500e+07 1/s
RATES
energy per quasiparticle e*V = 20.00 ueV
omega = 3.0385e+10 1/s
transit-time difference = 10.00 ps
x = 0.1519, coherence factor C = 0.99309
a = 1.2500e+08 1/s, b = 9.9309e+07 1/s
cutoff time from gap = 2.546 ps
tunnel amplitudes = 1.299, 0.650 ueV
FLUX 0
p0, p1, p2 = 2.2431e+08, 7.5346e+07, 7.5346e+07 1/s
probabilities = 0.1438, 0.4281, 0.4281
harmonic mean rate = 9.6767e+07 1/s
current = 5.1679 pA
FLUX Phi0/2
p0, p1, p2 = 1.7465e+08, 2.5691e+07, 1.7465e+08 1/s
probabilities = 0.1137, 0.7727, 0.1137
harmonic mean rate = 5.9554e+07 1/s
current = 3.1805 pA
INTERFERENCE
arithmetic-mean current = 6.6757 pA
visibility = 0.2381
flux period h/e = 4.13567e-15 Wb
field period = 0.4136 mT
NEGLECTED EFFECTS
temperature = 20.0 mK, kT/(e*V) = 0.0862
backward/forward ratio q = 9.125e-06
thermal/zero-T local rate = 1.00384
thermal currents at 0, Phi0/2 = 5.1883, 3.1948 pA
thermal visibility = 0.2378
tenfold slower edge: C = 0.4094
tenfold slower edge: visibility = 0.0096
largest rate x longest transit = 0.0090
same product, tenfold slower edge = 0.0664
largest rate / omega = 0.0074
second-order estimate a^2/(omega p_min) = 0.0200
rough bulk gap = 3.0 K
e*V / gap = 0.0774
full edge current = 774.81 pA
current at Phi=0 / full edge current = 0.00667
TEST ERRORS
rate integrals, largest error = 4.4e-11
current formula, largest relative error = 5.7e-11
```
